**Trapping rate from the two-state positron model**

The program tests κ = (1/τ_b)(τ_ave − τ_b)/(τ_v − τ_ave), where τ_b, τ_v and τ_ave are the bulk, vacancy and mean positron lifetimes and κ is the trapping rate. It integrates the time-dependent rate equations, finds by root search the κ that reproduces the mean lifetime, and asserts agreement with the formula. For 160, 235 and 180 ps both routes give 2.2727×10⁹ s⁻¹, with 26.7% of the positrons annihilating in vacancies. Further assertions compare the two-component spectrum with a matrix exponential, and the sensitivities with finite differences of the numerical inversion. The thermal density factor used for escape rates is compared with a sum over the states of a periodic box. For the chosen model parameters, shallow traps raise the inferred κ by 22.2% and a 3 ps delay before trapping raises it by 2.6%. The vacancy density of 6.82×10¹⁶ cm⁻³ rests on an assumed trapping coefficient, and the compensated electron density also on an assumed charge of −3; the program does not test either assumption.

## Numerical verification

```python
"""
Two-state positron trapping model.
Result under test:
    kappa = (1/tau_b) * (tau_ave - tau_b) / (tau_v - tau_ave)
tau_b, tau_v : positron lifetimes in the bulk and in a vacancy
tau_ave      : mean age at annihilation
kappa        : capture rate from the bulk into vacancies
Also tested: the two-component spectrum, error propagation, and corrections
for shallow traps, thermal escape and delayed trapping.
Times are in ps and rates in 1/ps internally; rates are printed in 1/s.
"""
import numpy as np
from scipy.constants import hbar, k as k_B, m_e, e as q_e
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

PER_S = 1e12  # converts 1/ps to 1/s
tau_b, tau_v, tau_ave = 160.0, 235.0, 180.0


def simulate(kappa, tb=tau_b, tv=tau_v, k_sh=0.0, esc_sh=0.0, delay=0.0):
    """Mean age at annihilation and fraction annihilated in vacancies,
    accumulated while the time-dependent rate equations are integrated.
    Shallow traps have the bulk lifetime; all capture starts after delay."""
    def make_rhs(on):
        def rhs(t, y):
            bulk, vac, shallow = y[:3]
            to_vac, to_sh = on * kappa * bulk, on * k_sh * bulk
            back = esc_sh * shallow
            a_b, a_v, a_s = bulk / tb, vac / tv, shallow / tb
            return [-a_b - to_vac - to_sh + back, to_vac - a_v,
                    to_sh - back - a_s, t * (a_b + a_v + a_s), a_v]
        return rhs
    y = np.array([1.0, 0.0, 0.0, 0.0, 0.0])
    for start, stop, on in ((0.0, delay, 0.0), (delay, 8000.0, 1.0)):
        if stop > start:
            sol = solve_ivp(make_rhs(on), (start, stop), y, method="DOP853",
                            rtol=1e-10, atol=1e-13)
            assert sol.success
            y = sol.y[:, -1]
    return y[3], y[4]


def invert(target, **options):
    """Capture rate at which the simulated mean lifetime equals target."""
    return brentq(lambda r: simulate(r, **options)[0] - target,
                  1e-5, 0.1, xtol=1e-13, rtol=1e-11)


def close(a, b, rel=1e-6):
    return abs(a - b) <= rel * abs(b)


# Forward relation over a wide range of capture rates
lam_b, lam_v = 1 / tau_b, 1 / tau_v
means = []
for rate in (0.0, 5e-4, 5e-3, 5e-2):
    mean, _ = simulate(rate)
    means.append(mean)
    assert close(mean, (1 + rate * tau_v) / (lam_b + rate))
assert np.all(np.diff(means) > 0)

# Inversion: closed formula against root search on the simulation
ratio = (tau_ave - tau_b) / (tau_v - tau_ave)
kappa = lam_b * ratio
kappa_num = invert(tau_ave)
assert close(kappa, kappa_num)
eta = (tau_ave - tau_b) / (tau_v - tau_b)
eta_num = simulate(kappa_num)[1]
assert close(eta, eta_num)
assert close(kappa / (lam_b + kappa), eta_num)

# Spectrum: two exponentials against the matrix exponential
tau_1 = 1 / (lam_b + kappa)
I_2 = kappa / (lam_b + kappa - lam_v)
I_1 = 1 - I_2
generator = np.array([[-lam_b - kappa_num, 0.0], [kappa_num, -lam_v]])
for t in (20.0, 100.0, 300.0, 900.0):
    alive = expm(generator * t)[:, 0].sum()
    assert close(I_1 * np.exp(-t / tau_1) + I_2 * np.exp(-t / tau_v), alive)
mean_spectrum = I_1 * tau_1 + I_2 * tau_v
assert close(mean_spectrum, tau_ave)

# Relative sensitivities against differences of the numerical inversion
s_ave = (tau_v - tau_b) / ((tau_ave - tau_b) * (tau_v - tau_ave))
s_b = -tau_ave / (tau_b * (tau_ave - tau_b))
s_v = -1 / (tau_v - tau_ave)
h = 0.05
d_ave = (invert(tau_ave + h) - invert(tau_ave - h)) / (2 * h * kappa_num)
d_b = (invert(tau_ave, tb=tau_b + h)
       - invert(tau_ave, tb=tau_b - h)) / (2 * h * kappa_num)
d_v = (invert(tau_ave, tv=tau_v + h)
       - invert(tau_ave, tv=tau_v - h)) / (2 * h * kappa_num)
# tolerance covers the second-order error of the central difference
for formula, difference in ((s_ave, d_ave), (s_b, d_b), (s_v, d_v)):
    assert close(formula, difference, 1e-4)
kappa_low, kappa_high = invert(tau_ave - 1), invert(tau_ave + 1)

# Vacancy density from round model parameters
mu = 3e15           # trapping coefficient, 1/s
n_atoms = 9e22      # atomic density, cm^-3
charge = 3          # electrons removed per vacancy
c_v = kappa * PER_S * n_atoms / mu

# Thermal density factor: closed form against a sum over periodic-box states
T = 300.0
kT = k_B * T
n_Q = (m_e * kT / (2 * np.pi * hbar**2))**1.5 * 1e-6  # cm^-3
box = 60e-9
wave_numbers = 2 * np.pi * np.arange(-300, 301) / box
one_axis = np.exp(-(hbar * wave_numbers)**2 / (2 * m_e * kT)).sum() / box
assert close(n_Q, one_axis**3 * 1e-6)


def escape_rate(binding_eV):
    """Thermal escape rate in 1/s, from detailed balance."""
    return mu / n_atoms * n_Q * np.exp(-binding_eV * q_e / kT)


# Shallow traps with the bulk lifetime
n_shallow, E_shallow, E_vacancy = 1e17, 0.1, 1.0
k_sh = mu * n_shallow / n_atoms / PER_S
esc_sh = escape_rate(E_shallow) / PER_S
k_sh_eff = k_sh * lam_b / (lam_b + esc_sh)
kappa_sh = (lam_b + k_sh_eff) * ratio
assert close(kappa_sh, invert(tau_ave, k_sh=k_sh, esc_sh=esc_sh))
esc_vac = escape_rate(E_vacancy)
escape_ratio = esc_vac / (lam_v * PER_S)
assert escape_ratio < 1e-6

# Trapping that starts only after slowing down
delay = 3.0
excess = (tau_ave - tau_b) * np.exp(delay * lam_b)
kappa_delay = lam_b * excess / (tau_v - tau_b - excess)
assert close(kappa_delay, invert(tau_ave, delay=delay))

print(f"bulk lifetime: {tau_b:.0f} ps")
print(f"vacancy lifetime: {tau_v:.0f} ps")
print(f"mean lifetime: {tau_ave:.0f} ps")
print(f"bulk annihilation rate: {lam_b*PER_S:.4e} s^-1")
print(f"vacancy annihilation rate: {lam_v*PER_S:.4e} s^-1")
print(f"ratio (ave-bulk)/(vac-ave): {ratio:.5f}")
print(f"trapping rate, formula: {kappa*PER_S:.4e} s^-1")
print(f"trapping rate, simulation and root search: {kappa_num*PER_S:.4e} s^-1")
print(f"fraction annihilating in vacancies, formula: {eta:.5f}")
print(f"fraction annihilating in vacancies, simulation: {eta_num:.5f}")
print(f"short component lifetime: {tau_1:.2f} ps")
print(f"short component intensity: {I_1:.4f}")
print(f"long component intensity: {I_2:.4f}")
print(f"mean from the two components: {mean_spectrum:.2f} ps")
print(f"change of rate per ps of mean lifetime: {100*s_ave:+.2f} %")
print(f"change of rate per ps of bulk lifetime: {100*s_b:+.2f} %")
print(f"change of rate per ps of vacancy lifetime: {100*s_v:+.2f} %")
print(f"rate if mean is {tau_ave-1:.0f} ps: {kappa_low*PER_S:.3e} s^-1")
print(f"rate if mean is {tau_ave+1:.0f} ps: {kappa_high*PER_S:.3e} s^-1")
print(f"trapping coefficient (model): {mu:.1e} s^-1")
print(f"atomic density (model): {n_atoms:.1e} cm^-3")
print(f"vacancy density: {c_v:.2e} cm^-3")
print(f"vacancy density, coefficient doubled: {c_v/2:.2e} cm^-3")
print(f"vacancy density, coefficient halved: {c_v*2:.2e} cm^-3")
print(f"electrons removed per vacancy (assumed): {charge}")
print(f"compensated electron density: {charge*c_v:.2e} cm^-3")
print(f"temperature: {T:.0f} K")
print(f"thermal energy: {kT/q_e:.5f} eV")
print(f"thermal density factor: {n_Q:.3e} cm^-3")
print(f"shallow trap density (model): {n_shallow:.1e} cm^-3")
print(f"shallow trap binding energy (model): {E_shallow:.2f} eV")
print(f"shallow capture rate: {k_sh*PER_S:.3e} s^-1")
print(f"shallow escape rate: {esc_sh*PER_S:.3e} s^-1")
print(f"effective shallow capture rate: {k_sh_eff*PER_S:.3e} s^-1")
print(f"trapping rate with shallow traps: {kappa_sh*PER_S:.3e} s^-1")
print(f"change due to shallow traps: {100*(kappa_sh/kappa-1):+.1f} %")
print(f"vacancy density with shallow traps: {c_v*kappa_sh/kappa:.2e} cm^-3")
print(f"vacancy binding energy (model): {E_vacancy:.1f} eV")
print(f"vacancy escape rate: {esc_vac:.2e} s^-1")
print(f"vacancy escape / annihilation rate: {escape_ratio:.1e}")
print(f"slowing-down time (model): {delay:.0f} ps")
print(f"trapping rate with delayed start: {kappa_delay*PER_S:.3e} s^-1")
print(f"change due to delayed start: {100*(kappa_delay/kappa-1):+.1f} %")
print("done: every assertion held")
```

Printed output:

```
bulk lifetime: 160 ps
vacancy lifetime: 235 ps
mean lifetime: 180 ps
bulk annihilation rate: 6.2500e+09 s^-1
vacancy annihilation rate: 4.2553e+09 s^-1
ratio (ave-bulk)/(vac-ave): 0.36364
trapping rate, formula: 2.2727e+09 s^-1
trapping rate, simulation and root search: 2.2727e+09 s^-1
fraction annihilating in vacancies, formula: 0.26667
fraction annihilating in vacancies, simulation: 0.26667
short component lifetime: 117.33 ps
short component intensity: 0.4674
long component intensity: 0.5326
mean from the two components: 180.00 ps
change of rate per ps of mean lifetime: +6.82 %
change of rate per ps of bulk lifetime: -5.62 %
change of rate per ps of vacancy lifetime: -1.82 %
rate if mean is 179 ps: 2.121e+09 s^-1
rate if mean is 181 ps: 2.431e+09 s^-1
trapping coefficient (model): 3.0e+15 s^-1
atomic density (model): 9.0e+22 cm^-3
vacancy density: 6.82e+16 cm^-3
vacancy density, coefficient doubled: 3.41e+16 cm^-3
vacancy density, coefficient halved: 1.36e+17 cm^-3
electrons removed per vacancy (assumed): 3
compensated electron density: 2.05e+17 cm^-3
temperature: 300 K
thermal energy: 0.02585 eV
thermal density factor: 1.255e+19 cm^-3
shallow trap density (model): 1.0e+17 cm^-3
shallow trap binding energy (model): 0.10 eV
shallow capture rate: 3.333e+09 s^-1
shallow escape rate: 8.740e+09 s^-1
effective shallow capture rate: 1.390e+09 s^-1
trapping rate with shallow traps: 2.778e+09 s^-1
change due to shallow traps: +22.2 %
vacancy density with shallow traps: 8.33e+16 cm^-3
vacancy binding energy (model): 1.0 eV
vacancy escape rate: 6.64e-06 s^-1
vacancy escape / annihilation rate: 1.6e-15
slowing-down time (model): 3 ps
trapping rate with delayed start: 2.332e+09 s^-1
change due to delayed start: +2.6 %
done: every assertion held
```
